# Energy Decomposition Terms Depend on the Path, Binding Energies Do Not

Place a lithium ion and a fluoride ion 12 Å apart, so far that their electron clouds do not overlap, and ignore their slight polarization. How much of the energy of this pair is electrostatic?

If the pair is built from Li⁺ and F⁻, all of its interaction energy is. Two separated spherical ions attract as point charges, and $-e^2/R=-1.200$ eV. Nothing else happens.

Now build the same pair from neutral atoms. A neutral spherical Li atom has no field outside its cloud, so its electrostatic interaction with F is zero. There is no overlap, hence no Pauli repulsion. The energy change appears when an electron moves from Li to F. In the Hartree–Fock model used below, making the separate ions costs 4.038 eV, so this last step contributes $4.038-1.200=2.838$ eV. In a decomposition it is booked as the "orbital" term.

The final state is the same, and its energy relative to the atoms is 2.838 eV on both routes. Yet the electrostatic term is $-1.200$ eV on one route and zero on the other.

## The belief and its appeal

The belief is that a molecule has an electrostatic energy, a Pauli repulsion and an orbital energy of binding, as it has a total energy, and that a decomposition reveals them. It is tempting because each term has a definite recipe and a physical picture, and because the terms add up to a meaningful energy.

It also resembles something true. The expectation values of kinetic and potential energy in a given state do belong to that state. The decomposition terms are different: they are energy differences between the end points and constructed intermediate states. Their sum forgets the intermediates, but the separate terms do not.

One qualification concerns the sum. Changing from neutral to ionic fragments changes the starting energy, and so changes the interaction energy too. What stays fixed is the total measured from common starting fragments.

## Where the terms come from

I use Hartree–Fock theory with fixed nuclei, Gaussian units and real orbitals. Let $D_\sigma$ be the density matrix for spin $\sigma$ and $D=D_\alpha+D_\beta$. The energy functional is

$$E[D]=\mathrm{Tr}\,hD+\tfrac12\mathrm{Tr}\,D\,J[D]-\tfrac12\sum_\sigma \mathrm{Tr}\,D_\sigma K[D_\sigma]+V_{nn}.$$

Here $h$ contains the kinetic energy $-\hbar^2\nabla^2/2m$ and the nuclear attraction, $J$ and $K$ are the Coulomb and exchange matrices, including the factor $e^2$, and $V_{nn}$ is the nuclear repulsion.

Insert the sum of undistorted fragment densities, $\sum_A D_A$. Write $h=T+\sum_B v_B$, where $v_B$ is the attraction to the nuclei of fragment $B$. The contributions containing one fragment label give the fragment energies $E_A$. In the two-electron parts, the pairs $AB$ and $BA$ are equal, which cancels the factor $\tfrac12$. Therefore

$$E\Big[\sum_A D_A\Big]=\sum_A E_A+E_{\rm els}+E_X,$$

$$E_{\rm els}=\sum_{A<B}\left(\mathrm{Tr}\,v_BD_A+\mathrm{Tr}\,v_AD_B+\mathrm{Tr}\,D_AJ[D_B]+V_{AB}\right),$$

$$E_X=-\sum_{A<B}\sum_\sigma\mathrm{Tr}\,D_{A\sigma}K[D_{B\sigma}],$$

where $V_{AB}$ is the repulsion between the nuclei of $A$ and those of $B$. With $\rho_A$ the charge density of fragment $A$, nuclei included, the four parts of $E_{\rm els}$ combine into

$$E_{\rm els}=\sum_{A<B}\iint\frac{\rho_A(\mathbf r)\rho_B(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

When fragment orbitals overlap, $\sum_A D_A$ is not the density matrix of a normalized determinant. To repair this, collect the occupied orbitals of all fragments as columns of $C_\sigma$, let $S$ be the basis overlap matrix, and set $s_\sigma=C_\sigma^\dagger SC_\sigma$. The orbitals $C'_\sigma=C_\sigma s_\sigma^{-1/2}$ are orthonormal, because

$$C_\sigma'^\dagger SC'_\sigma=s_\sigma^{-1/2}s_\sigma s_\sigma^{-1/2}=1.$$

Mixing the columns of a determinant only multiplies it by a number. The normalized antisymmetrized product therefore has

$$D^0_\sigma=C'_\sigma C_\sigma'^\dagger=C_\sigma s_\sigma^{-1}C_\sigma^\dagger.$$

The Pauli term is the energy change on reaching this state that electrostatics does not account for:

$$E_{\rm Pauli}=E[D^0]-\sum_AE_A-E_{\rm els}=E_X+\left(E[D^0]-E\Big[\sum_AD_A\Big]\right).$$

The second form follows by substituting the expansion above. It separates interfragment exchange from the cost of orthogonalization.

Finally, passing from this product state to the self-consistent molecular solution gives

$$E_{\rm orb}=E_{\rm final}-E[D^0].$$

This term includes polarization and charge transfer. It cannot be positive if the final state is the lowest determinant in the basis. The distant ion pair of the opening is not the lowest state, since it lies above the neutral atoms, and there the term was positive.

Adding the three terms cancels $E[D^0]$:

$$E_{\rm els}+E_{\rm Pauli}+E_{\rm orb}=E_{\rm final}-\sum_AE_A.$$

For two references $p$ and $q$ leading to one molecule, $E_{\rm final}$ cancels instead:

$$E_{\rm orb}^{p}-E_{\rm orb}^{q}=E[D^0_q]-E[D^0_p].$$

The orbital term thus measures the energy between the molecule and an intermediate that we chose.

## One molecule, three answers

Take LiF at 1.60 Å, with the 6-31G* basis on Li and 6-31+G* on F, and no counterpoise correction. The neutral atoms enter with opposite unpaired spins. Their product is a single determinant, not a pure spin singlet; this is part of the convention. The fluorine 2p hole may point along the bond or across it. The "across" product differs in symmetry from the molecule. Take the mirror plane that contains the bond and is perpendicular to the hole. In the spin channel of the hole the product has no occupied orbital odd under this reflection, while the closed-shell molecule has one π orbital that is. The two determinants are therefore orthogonal, and a relaxation that keeps the symmetry of the product cannot reach the molecule. Its orbital term is still well defined as an energy difference, and it includes this change of symmetry.

Energies are in eV. Entries here and below are rounded separately, so sums may differ in the last digit.

| Reference | Els. | Pauli | Orb. | Sum |
|---|---:|---:|---:|---:|
| Li⁺ + F⁻ | −8.896 | 1.644 | −0.693 | −7.944 |
| Li + F, along | −0.717 | 2.511 | −5.700 | −3.906 |
| Li + F, across | −1.694 | 3.138 | −5.351 | −3.906 |

The ionic sum differs because its starting point differs. Making the ions from the atoms costs

$$(-196.887-2705.285)-(-202.214-2703.996)=4.038\ \text{eV}.$$

Adding this to $-7.944$ eV gives $-3.906$ eV, as on the neutral routes. The binding energy relative to the atoms is $-3.906$ eV, or $-376.9$ kJ/mol. This is a mean-field value without electron correlation; the extra digits serve the bookkeeping, not a comparison with experiment.

The identity for the orbital terms holds by construction, and these numbers illustrate it. Between the ionic and "along" references they differ by $-0.693+5.700=5.007$ eV. The product-state energies give $-2904.417+2909.423=5.006$ eV, the same within rounding.

The two neutral rows remove any suspicion that the ion-formation energy is to blame. Turning the hole of an isolated fluorine atom costs nothing, and the total does not move. But going from "along" to "across" changes the electrostatic, Pauli and orbital terms by $-0.98$, $+0.63$ and $+0.35$ eV, which add to zero.

Suppose one now asks how electrostatic the bond is, using $E_{\rm els}/(E_{\rm els}+E_{\rm orb})$, the electrostatic share of the two attractive terms. The answers are 93%, 11% and 24%. The molecule has not changed, so none of these percentages is a property of the molecule alone.

## The same fragments in a different order

One might hope to escape by agreeing on the fragments. With three of them, the order of assembly still matters.

Join $A$ and $B$, relax the pair, and then add $C$. The sums for the two steps are

$$(E_{AB}-E_A-E_B)+(E_{ABC}-E_{AB}-E_C)=E_{ABC}-E_A-E_B-E_C.$$

The pair energy cancels, so every order gives the same total. The terms have no such protection. In the second step $C$ meets the relaxed density of the pair, $\rho_A+\rho_B+\Delta\rho_{AB}$, and the accumulated electrostatic term becomes

$$E_{\rm els}^{(AB)+C}=E_{\rm els}^{\text{one-shot}}+\iint\frac{\Delta\rho_{AB}(\mathbf r)\rho_C(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

"One-shot" means that all three undistorted units are brought together at once. Another order replaces the last integral by a different one.

As a model, put three LiF units in a line, head to tail, with a repeat distance of 3.40 Å. This is not claimed to be the stable trimer. Summed over both steps, the terms in eV are:

| Order | Els. | Pauli | Orb. | Sum |
|---|---:|---:|---:|---:|
| (AB)+C | −3.905 | 0.981 | −0.515 | −3.439 |
| (BC)+A | −3.864 | 0.958 | −0.534 | −3.439 |
| (AC)+B | −3.846 | 0.971 | −0.564 | −3.439 |
| One-shot | −3.814 | 0.962 | −0.587 | −3.439 |

The first two orders make an especially clean comparison. Their first steps are identical, because $AB$ and $BC$ are translated copies. Their second steps therefore have the same sum, $-1.857$ eV. Yet the electrostatic term of that second step is $-2.094$ eV when $C$ is added at one end and $-2.053$ eV when $A$ is added at the other.

## What relaxation does, and what it does not

The density change $\Delta\rho_{AB}$ has two sources: antisymmetrization of the pair and its subsequent relaxation. They can be separated by postponing all relaxation until the three units are together.

The matrix $D^0$ depends only on the space spanned by the occupied orbitals. Replacing $C_\sigma$ by $C_\sigma X$, with $X$ invertible, gives

$$C_\sigma X(X^\dagger s_\sigma X)^{-1}X^\dagger C_\sigma^\dagger=C_\sigma s_\sigma^{-1}C_\sigma^\dagger.$$

Orthogonalizing $A$ and $B$ first therefore leads to the same three-unit product state. The sum $E_{\rm els}+E_{\rm Pauli}$ and the term $E_{\rm orb}$ become independent of order. In the chain they are $-2.852$ and $-0.587$ eV for all three orders.

The split between electrostatics and Pauli repulsion still depends on order, because antisymmetrizing the first pair has already altered the density that the third unit meets. Here the effect is small: the electrostatic terms spread over 0.0035 eV, against 0.059 eV when the first pair is relaxed.

Early relaxation moves energy between the accounts. For (AB)+C, compared with postponed relaxation, it changes the electrostatic, Pauli and orbital terms by $-0.092$, $+0.020$ and $+0.072$ eV. The sum is zero. Part of what was called orbital relaxation is now called electrostatics, since $C$ interacts with a pair that is already polarized.

Different orders need not always give different terms. If a symmetry operation maps one order onto another, and the electronic states share that symmetry, the terms agree. Such agreement reflects the symmetry of the arrangement and does not make the terms state functions.

## What a decomposition can say

Once the fragments, their electronic states, their orientation, the order of assembly and the stages at which relaxation is allowed are specified, each term is a well-defined energy difference for a given method and basis. Terms obtained by one protocol can be compared across a series of molecules, as answers to the question that the protocol poses.

One may also prefer the reference with the smallest $|E_{\rm orb}|$. For LiF at this distance, that selects the ions among the three references tried. The identity for orbital terms says what this means: the undistorted ionic product lies closest in energy to the molecule, 0.693 eV above it, whereas the neutral products lie more than 5 eV above. That is a useful statement about closeness in energy, and only about that: the "across" product has a smaller $|E_{\rm orb}|$ than the "along" product, yet it is orthogonal to the molecular determinant. It does not turn 93% into an amount of electrostatic bonding that the molecule contains.

The numerical check below also compares the antisymmetrized-product energy with an explicit sum over electron permutations for LiH, and confirms the two long-range limits of the electrostatic term used in the opening.

## Numbers as computed

```
Level: Hartree-Fock; basis Li 6-31g* and F 6-31+g*
LiF distance: 1.60 angstrom
Permutation check, LiH error: 8.9e-15 hartree
Energy of Li+: -196.8874 eV
Energy of F-: -2705.2846 eV
Energy of Li: -202.2142 eV
Energy of F: -2703.9960 eV
Energy of LiF: -2910.1165 eV
LiF ionic: els -8.8956, Pauli 1.6444, orb -0.6933, sum -7.9445 eV
LiF neutral, hole along: els -0.7174, Pauli 2.5109, orb -5.6999, sum -3.9063 eV
LiF neutral, hole across: els -1.6938, Pauli 3.1384, orb -5.3510, sum -3.9063 eV
Product-state energy, ionic: -2909.4232 eV
Product-state energy, neutral, hole along: -2904.4166 eV
Product-state energy, neutral, hole across: -2904.7656 eV
els/(els+orb), ionic: 92.8 %
els/(els+orb), neutral, hole along: 11.2 %
els/(els+orb), neutral, hole across: 24.0 %
Ion formation from atoms: 4.0381 eV
LiF from atoms via ionic: -3.9063 eV
LiF from atoms via neutral, hole along: -3.9063 eV
LiF from atoms via neutral, hole across: -3.9063 eV
LiF from atoms: -376.9 kJ/mol
Point charges -e^2/R at bond: -8.9998 eV
Far test distance: 12.0 angstrom
Far els, ionic: -1.19997 eV
Far point charges: -1.19997 eV
Far els, neutral: -1.2e-14 eV
Chain repeat distance: 3.40 angstrom
Chain one-shot: els -3.8139, Pauli 0.9616, orb -0.5871, sum -3.4395 eV
(AB)+C step 1: els -1.8114, Pauli 0.4786, orb -0.2493, sum -1.5822 eV
(AB)+C step 2: els -2.0939, Pauli 0.5021, orb -0.2655, sum -1.8573 eV
(AB)+C total: els -3.9053, Pauli 0.9807, orb -0.5149, sum -3.4395 eV
(BC)+A step 1: els -1.8114, Pauli 0.4786, orb -0.2493, sum -1.5822 eV
(BC)+A step 2: els -2.0527, Pauli 0.4797, orb -0.2842, sum -1.8573 eV
(BC)+A total: els -3.8642, Pauli 0.9583, orb -0.5336, sum -3.4395 eV
(AC)+B step 1: els -0.1911, Pauli -0.0000, orb -0.0062, sum -0.1973 eV
(AC)+B step 2: els -3.6550, Pauli 0.9707, orb -0.5578, sum -3.2421 eV
(AC)+B total: els -3.8461, Pauli 0.9706, orb -0.5640, sum -3.4395 eV
(AB)+C deferred relaxation: els -3.8134, Pauli 0.9611, orb -0.5871, sum -3.4395 eV
(BC)+A deferred relaxation: els -3.8103, Pauli 0.9580, orb -0.5871, sum -3.4395 eV
(AC)+B deferred relaxation: els -3.8138, Pauli 0.9615, orb -0.5871, sum -3.4395 eV
(AB)+C deferred els+Pauli: -2.8523 eV
(BC)+A deferred els+Pauli: -2.8523 eV
(AC)+B deferred els+Pauli: -2.8523 eV
Order spread, relaxed: els 0.0592, Pauli 0.0225, orb 0.0491 eV
Order spread, deferred els: 0.0035 eV
Chain binding from three LiF: -3.4395 eV
Chain binding from three LiF: -331.9 kJ/mol
```
